# The cubic feed-pressure law for silicon tetrachloride reduced by hydrogen

## Definitions and conventions

A gas of silicon tetrachloride and hydrogen is brought to equilibrium with pure solid silicon at a fixed temperature $T$ and a fixed total pressure $P$. At first one reaction is admitted:

$$\mathrm{SiCl_4(g)+2H_2(g)\rightleftharpoons Si(s)+4HCl(g)}.$$

The feed contains no HCl. Its mole fraction of SiCl$_4$ is $x$, so the feed pressure, meaning the partial pressure of SiCl$_4$ before reaction, is $p_0=xP$. Dilute means $x\ll1$; the rest of the feed is hydrogen. The unreduced fraction $u$ is the amount of SiCl$_4$ at equilibrium divided by the amount fed, and $\xi=1-u$ is the reduced fraction.

The gas is ideal, and the standard pressure is $p^\circ=1$ bar. Pressures are given in Torr.

The cubic law concerns a change of $p_0$ at fixed $T$ and $P$. In a dilute feed this also holds the hydrogen pressure nearly fixed. Compressing a feed of given composition is a different experiment, treated below.

## The equilibrium condition

The Gibbs energy is $G=\sum_i n_i\mu_i$, with

$$\mu_i=\mu_i^\circ+RT\ln\frac{p_i}{p^\circ}\quad\text{(gas)},\qquad \mu_{\rm Si}=\mu_{\rm Si}^\circ\quad\text{(solid)}.$$

The small effect of pressure on the solid is neglected. With $N$ moles of gas, $p_i=Pn_i/N$. When the amounts change at fixed $T$ and $P$, the logarithms contribute

$$\sum_i n_i\,d\ln p_i=\sum_i n_i\left(\frac{dn_i}{n_i}-\frac{dN}{N}\right)=dN-dN=0,$$

where the sums run over the gases. Hence $dG=\sum_i\mu_i\,dn_i$. Let the reaction advance by $d\zeta$ moles. SiCl$_4$ changes by $-d\zeta$, H$_2$ by $-2d\zeta$, Si by $+d\zeta$ and HCl by $+4d\zeta$. At the minimum of $G$,

$$\mu_{\rm Si}+4\mu_{\rm HCl}-\mu_{\rm SiCl_4}-2\mu_{\rm H_2}=0.$$

Collecting the standard terms into $\Delta G^\circ$ gives

$$K\equiv e^{-\Delta G^\circ/RT}=\frac{(p_{\rm HCl}/p^\circ)^4}{(p_{\rm SiCl_4}/p^\circ)(p_{\rm H_2}/p^\circ)^2}
=\frac{p_{\rm HCl}^4}{p^\circ\,p_{\rm SiCl_4}\,p_{\rm H_2}^2}.$$

Four powers of $p^\circ$ in the numerator and three in the denominator leave one. The solid adds no pressure factor, but it must be present. Here it is: a feed without HCl has a zero reaction quotient, so the reaction starts forward and deposits silicon.

## The simplest case: nearly complete reduction

Take $x\ll1$ and $u\ll1$. Hydrogen is hardly consumed, so $p_{\rm H_2}\simeq P$. Nearly every SiCl$_4$ molecule has yielded four HCl molecules, so $p_{\rm HCl}\simeq4p_0$. The remaining SiCl$_4$ has pressure $up_0$. Thus

$$K\simeq\frac{(4p_0)^4}{p^\circ\,(up_0)\,P^2}=\frac{256\,p_0^3}{p^\circ\,u\,P^2},$$

and therefore

$$\boxed{u\simeq s,\qquad s=\frac{256\,p_0^3}{K\,p^\circ P^2}.}$$

The pressure of unreduced SiCl$_4$ is proportional to the fourth power of the HCl pressure, hence to $p_0^4$. Dividing by the amount fed removes one power. The cube thus rests on the HCl being made from the feed itself.

A feed that already contains HCl shows this. Let the added HCl pressure be $p_a$, also small compared with $P$, and let silicon still be deposited with $u\ll1$. Then $p_{\rm HCl}\simeq p_a+4p_0$ and

$$u\simeq\frac{(p_a+4p_0)^4}{K p^\circ P^2p_0},\qquad
\frac{d\ln u}{d\ln p_0}=\frac{16p_0}{p_a+4p_0}-1.$$

Here $p_a$ is held fixed. For $p_a=0$ the exponent is $4-1=3$. For $p_a\gg p_0$ it tends to $-1$: the HCl pressure no longer follows the feed, and a fixed pressure of unreduced SiCl$_4$ is divided by a growing feed. From here on $p_a=0$.

## Dilute gas, any degree of reduction

Now keep $x\to0$ but let $u$ be any fraction between zero and one. The HCl pressure is $4p_0(1-u)$, so

$$K=\frac{256\,p_0^4(1-u)^4}{p^\circ\,up_0P^2},\qquad\text{or}\qquad \frac{u}{(1-u)^4}=s.$$

The left side rises from zero to infinity as $u$ goes from zero to one, so there is one solution for each $s>0$. Written as $u=s(1-u)^4$, the equation gives $u<s$ at once. Since $(1-u)^4\ge1-4u$ on this interval, it also gives $u\ge s(1-4u)>s(1-4s)$. Hence

$$s(1-4s)<u<s\qquad(x\to0).$$

The relative error of the cubic law in this limit is therefore of order $4s$, and the law needs $4s\ll1$.

For the local exponent, take the logarithm, $\ln u-4\ln(1-u)=\ln s$, and differentiate:

$$\left(\frac1u+\frac4{1-u}\right)du=\frac{1+3u}{u(1-u)}\,du=d\ln s.$$

At fixed $T$ and $P$, $d\ln s=3\,d\ln p_0$. Since $du/u=d\ln u$,

$$\frac{d\ln u}{d\ln p_0}=\frac{3(1-u)}{1+3u}.$$

The exponent is three for $u\to0$ and falls as $u$ grows. In the opposite limit, $s\gg1$, almost nothing is reduced. Setting $u\simeq1$ in $(1-u)^4=u/s$ gives

$$1-u\simeq s^{-1/4}\propto p_0^{-3/4}.$$

The unreduced fraction then saturates at one, and it is the reduced fraction that follows a power law.

A colder gas tests the changing exponent. At $900$ K, $P=760$ Torr and $x=3.0\times10^{-4}$, the thermochemical values given below lead to $s=1.053$. Direct minimization of the Gibbs energy gives $u=0.281$. The formula then predicts

$$\frac{3(1-0.2813)}{1+3(0.2813)}=1.169,$$

while minimizations at slightly changed feed give $1.170$. Dilution alone does not secure a cubic law; reduction must also be nearly complete.

## Finite dilution

For a finite $x$, hydrogen consumption and the growth of the gas volume both enter. Per mole of feed gas, the equilibrium amounts are

$$n_{\rm SiCl_4}=xu,\qquad n_{\rm H_2}=1-x-2x\xi,\qquad n_{\rm HCl}=4x\xi.$$

With $u=1-\xi$, their sum is

$$N=x(1-\xi)+1-x-2x\xi+4x\xi=1+x\xi.$$

Three gas molecules are replaced by four in each reaction, which accounts for the extra $x\xi$. Each partial pressure is $Pn_i/N$. Insertion into $K$ gives

$$K=\frac{P}{p^\circ}\,\frac{(4x\xi)^4}{xu\,(1-x-2x\xi)^2(1+x\xi)}.$$

One power each of $P$ and $1/N$ survives, because four pressures stand over three. Solving for the factor $u$, and using $256x^3P/(Kp^\circ)=256p_0^3/(Kp^\circ P^2)=s$,

$$u=s\,\frac{\xi^4}{(1-x-2x\xi)^2(1+x\xi)}.$$

This is the full balance of the one-reaction model. It was tested at $760$ Torr and $1450$ K for $x=2.63\times10^{-3}$ and for the less dilute $x=0.1$. The fractions found by minimizing $G$ satisfy it to better than one part in $10^{15}$.

For small $x$ and $s$, the first corrections follow factor by factor. In the numerator, $\xi^4\simeq1-4u\simeq1-4s$. In the other factors $\xi$ may be set to one, since its departure from one is multiplied by $x$:

$$(1-3x)^{-2}\simeq1+6x,\qquad(1+x)^{-1}\simeq1-x.$$

Multiplication and removal of second-order terms give

$$\frac us\simeq1+5x-4s.$$

The hydrogen amount is lower than one by $3x$: SiCl$_4$ takes the place of $x$ in the feed, and the reaction consumes $2x$. This shortfall hinders reduction and contributes $+6x$. Expansion of the gas at constant pressure favours it and contributes $-x$. The last term arises because unreduced SiCl$_4$ has not produced its HCl. At finite $x$ the fraction can lie slightly above $s$; the upper bound found above belonged to $x\to0$.

The full balance also settles the other meaning of raising the pressure. If the composition $x$ is fixed and the whole gas is compressed,

$$s=\frac{256x^3}{K}\frac{P}{p^\circ}\propto P.$$

The feed pressure contributes three powers, and the accompanying rise of hydrogen pressure removes two. While $u\ll1$, the fraction then grows linearly with pressure, not cubically.

## Silicon epitaxy at 1450 K

Take $P=760$ Torr and SiCl$_4$ feed pressures from $1$ to $8$ Torr. The formation enthalpies, entropies and mean heat capacities are rough typical values, listed in full in the numerical output. For the reaction, products minus reactants at $298.15$ K give

$$\Delta H^\circ=4(-92)+660=292\ \mathrm{kJ/mol},$$

$$\Delta S^\circ=19+4(187)-331-2(131)=174\ \mathrm{J/(mol\,K)},$$

$$\Delta C_p=25+4(31)-103-2(30)=-14\ \mathrm{J/(mol\,K)}.$$

With a constant $\Delta C_p$, the enthalpy changes by $\Delta C_p(T-298.15\ \mathrm K)$ and the entropy by $\Delta C_p\ln(T/298.15\ \mathrm K)$. At $1450$ K they become about $275.9$ kJ/mol and $151.9$ J/(mol K). Thus

$$\Delta G^\circ=\Delta H^\circ-T\Delta S^\circ\simeq55.7\ \mathrm{kJ/mol},\qquad K=9.87\times10^{-3}.$$

A small $K$ does not prevent nearly complete reduction, because the dilute product HCl enters to the fourth power. At $p_0=2$ Torr, with $p^\circ=750.06$ Torr,

$$s=\frac{256(2)^3}{(9.8655\times10^{-3})(750.06)(760)^2}=4.79\times10^{-4}.$$

Minimization of $G$ gives $u=4.85\times10^{-4}$, or about $0.05\%$. The corrections are $5x=0.0132$ and $4s=0.0019$, which predict $u/s\simeq1.011$, in agreement with these two values. The third digit serves this comparison; the rough input does not determine the real fraction so finely.

At $1$, $4$ and $8$ Torr, the minimized fractions are $6.03\times10^{-5}$, $3.88\times10^{-3}$ and $2.88\times10^{-2}$. Doubling the feed from $1$ to $2$ Torr multiplies $u$ by $8.04$. The ideal factor is $2^3=8$, and the small excess comes from the $5x$ term. From $4$ to $8$ Torr the factor is only about $7.4$, because $4s$ has reached $0.12$ and outweighs $5x=0.053$.

The local exponent at $2$ Torr agrees as well. Under a change of feed, $x$ grows with power one and $s$ with power three, so differentiating the correction gives

$$\frac{d\ln u}{d\ln p_0}\simeq3+5x-12s=3.007.$$

The minimized fractions also give $3.007$. At fixed composition their exponent in total pressure is $0.998$, as $1-4s$ predicts.

An error of $10$ kJ/mol in $\Delta G^\circ$ changes $K$ by a factor $e^{10\,\mathrm{kJ/mol}/RT}=2.3$ at this temperature. The small fraction $u$ changes by nearly the same factor in the opposite direction. Its size is therefore less certain than its exponent, which in this one-reaction model does not depend on $K$ while $u\ll1$. As an example, unrounded reference values with temperature-dependent heat capacities give $\Delta G^\circ\simeq60$ kJ/mol, $K\simeq7\times10^{-3}$ and $u\simeq0.07\%$ at $2$ Torr; they also raise the silicon left in the gas in the larger model below from about $11\%$ to about $15\%$.

## Other silicon gases

The restriction to silicon and HCl is now lifted. A gas SiH$_m$Cl$_n$ can form from the solid by

$$\mathrm{Si}+n\,\mathrm{HCl}+\frac{m-n}{2}\mathrm{H_2}\rightleftharpoons\mathrm{SiH}_m\mathrm{Cl}_n.$$

A negative hydrogen coefficient means that H$_2$ is released. The equilibrium condition, derived as before, gives

$$\frac{p_{mn}}{p^\circ}=K_{mn}\left(\frac{p_{\rm HCl}}{p^\circ}\right)^n
\left(\frac{p_{\rm H_2}}{p^\circ}\right)^{(m-n)/2}.$$

While solid silicon remains and nearly all chlorine is in HCl, $p_{\rm HCl}$ is nearly proportional to $p_0$. At fixed hydrogen pressure, the share of fed silicon in this gas is then

$$\frac{p_{mn}}{p_0}\propto p_0^{\,n-1}.$$

SiCl$_4$ keeps its cube, but SiCl$_2$ and SiH$_2$Cl$_2$ have linear shares, SiH$_3$Cl has a constant share, and the share of silane falls as $1/p_0$. This was tested with eight silicon gases in equilibrium together near $0.05$ Torr: the eight exponents agree with $n-1$ to about $0.005$. For SiCl$_4$ the value is $2.995$.

At $2$ Torr this larger model places $89\%$ of the fed silicon in the solid. SiCl$_2$ holds $8.7\%$, SiH$_2$Cl$_2$ $0.8\%$, and SiH$_3$Cl and SiHCl$_3$ about $0.6\%$ each. SiCl$_4$ holds only $0.039\%$. The silicon left in the gas, about $11\%$, is thus mostly SiCl$_2$. This share is as rough as its inputs: a change of $10$ kJ/mol in the formation enthalpy of SiCl$_2$ moves it to about $6\%$ or $20\%$. The one-reaction fraction $u$ must not be used as an estimate of the silicon lost from deposition.

The SiCl$_4$ fraction itself is changed less. Let $\eta$ be the share of fed chlorine found in HCl. Since the SiCl$_4$ pressure varies as $p_{\rm HCl}^4$,

$$u\simeq s\,\eta^4,$$

apart from corrections of order $x$. The calculated $\eta=0.946$ gives $\eta^4=0.80$, and the computed ratio of SiCl$_4$ in the two models is also $0.80$. With the same reservation, the local exponent becomes $3+4\,d\ln\eta/d\ln p_0$. As the feed rises, SiCl$_2$ takes a larger share of the chlorine and $\eta$ falls, so the exponent lies below three. Its computed value at $2$ Torr is $2.79$. Unlike the one-reaction exponent, it depends on the thermochemical input: a change of $10$ kJ/mol in the formation enthalpy of SiCl$_2$ moves it to about $2.9$ or $2.6$.

There is also a lower end to the range. Silane has $n=0$, so its pressure over solid silicon is set by hydrogen and not by HCl. It is $3.0\times10^{-3}$ Torr here. If the feed supplies less silicon than this, the solid cannot persist and the relations above no longer apply. In a test at one third of this feed pressure, imposing equilibrium with the solid required a negative amount of it. The cubic law for SiCl$_4$ in the larger model therefore belongs to a window: enough feed to keep the solid, but little enough that nearly all chlorine is in HCl. A rich feed loses the solid again: with the same values its share is about $31\%$ at $x=0.03$ and about $1\%$ at $x=0.1$, and at $x=0.2$ the gas would etch silicon rather than deposit it. The one-reaction balance at $x=0.1$ is thus a test of algebra, not a description of the real gas.

## Time to reach the surface

Equilibrium also requires that the gas reach the silicon. As a simple case, let gas move at uniform speed through a channel of height $b$. One wall reflects SiCl$_4$; the other consumes all that arrives. No reaction is admitted in the gas itself. Diffusion along the flow is neglected; for the values used below it would raise the result by about one part in twenty. In the moving gas, the concentration $c(y,t)$ obeys

$$\frac{\partial c}{\partial t}=D\frac{\partial^2c}{\partial y^2},\qquad
\left.\frac{\partial c}{\partial y}\right|_{0}=0,\qquad c(b,t)=0.$$

The functions $\cos k_jy$ meet both wall conditions if $k_j=(j+\tfrac12)\pi/b$, with $j=0,1,\ldots$, and each decays as $e^{-Dk_j^2t}$. For a uniform initial concentration $c_0$, the coefficient of mode $j$ is

$$a_j=\frac{2c_0}{b}\int_0^b\cos k_jy\,dy=\frac{2c_0\sin k_jb}{k_jb}.$$

The average of $\cos k_jy$ over the channel is $\sin(k_jb)/(k_jb)$. Since $\sin^2k_jb=1$, the mean remaining fraction is

$$F(t)=\sum_{j=0}^{\infty}\frac{2}{(k_jb)^2}e^{-Dk_j^2t}
\simeq\frac8{\pi^2}e^{-\pi^2Dt/4b^2}.$$

The last form keeps the slowest mode, which suffices at late times. Take rough values $D=5$ cm$^2$/s, $b=2$ cm, a length of $30$ cm and a speed of $30$ cm/s. The residence time is $1$ s, and

$$F\simeq0.811\,e^{-3.08}=0.037.$$

A discretized diffusion equation gives the same $3.7\%$. This is roughly $80$ times the one-reaction equilibrium fraction at $2$ Torr. It depends strongly on the rough diffusivity: $D=4$ and $6$ cm$^2$/s would give $6.9\%$ and $2.0\%$. The assumption of uniform speed matters less: a parabolic flow profile with the same mean speed would give a flow-weighted fraction of about $4.3\%$. Setting $F=u$ and solving for the time gives

$$t=\frac{4b^2}{\pi^2D}\ln\frac{8}{\pi^2u}=2.4\ \mathrm{s}.$$

In this channel, unreduced SiCl$_4$ at the outlet after $1$ s would measure transport, not equilibrium. This holds only if SiCl$_4$ reacts at the wall alone. Hydrogen can also convert it in the hot gas, mainly to SiCl$_2$: with the same thermochemical values, equilibrium within the gas, without any solid, leaves only about $0.1\%$ of the silicon as SiCl$_4$. If such reactions are fast, the outlet SiCl$_4$ can fall well below the transport value, although the silicon must still diffuse to the wall to be deposited. Transport loss in this linear model is a fixed fraction of the feed, so it would also hide the cubic dependence.

## Comparison with a real reactor

Silicon epitaxy from SiCl$_4$ in hydrogen at about atmospheric pressure and roughly $1450$ K is a real process, and feed fractions from $0.1\%$ to $1\%$ are a reasonable dilute range for it. The channel values are rough and describe no particular reactor. The effect of two assumptions was estimated at $2$ Torr, and both are large. Admitting other silicon gases raises the equilibrium silicon left in the gas from $0.05\%$ to about $11\%$ of the feed; finite transport leaves $3.7\%$ of the SiCl$_4$ unreduced in the example channel, if it reacts only at the wall. Slow surface reactions would leave more than the perfectly absorbing wall does. In a cold-wall reactor the gas temperature is also not uniform, an effect not sized here. The cubic law is thus a dilute limit for the equilibrium SiCl$_4$ content. With the other silicon gases admitted, the same thermochemical values at $1450$ K give a local exponent that falls from about $2.9$ at a feed fraction of $0.1\%$ to about $2.2$ at $1\%$, where about a third of the fed silicon stays in the gas. The deposited yield needs the other gases and the transport as well.

## Numbers as computed

```
Rough inputs: H kJ/mol; S, Cp J/(mol K)
Si: H=0, S=19, Cp=25
H2: H=0, S=131, Cp=30
HCl: H=-92, S=187, Cp=31
SiCl4: H=-660, S=331, Cp=103
SiHCl3: H=-495, S=314, Cp=97
SiCl3: H=-320, S=317, Cp=80
SiH2Cl2: H=-315, S=287, Cp=90
SiCl2: H=-165, S=282, Cp=57
SiH3Cl: H=-140, S=250, Cp=87
SiCl: H=160, S=238, Cp=37
SiH4: H=34, S=205, Cp=80
Temperature = 1450 K
Total pressure = 760 Torr
Standard pressure = 750.06 Torr
Reaction free energy = 55.68 kJ/mol
K = 9.8655e-03 (dimensionless)
Single reaction; fractions dimensionless
p0=1 Torr: limit=5.9896e-05, minimum=6.0278e-05
p0=2 Torr: limit=4.7917e-04, minimum=4.8460e-04
p0=4 Torr: limit=3.8333e-03, minimum=3.8757e-03
p0=8 Torr: limit=3.0667e-02, minimum=2.8766e-02
u ratio, 2 to 1 Torr = 8.040
Main x = 2.6316e-03
Main 5x = 1.3158e-02; 4s = 1.9167e-03
Exponent in feed, fixed P = 3.007
Exponent in P, fixed x = 0.998
Cold case: T=900 K, x=3.0e-04
Cold case: s=1.0531, u=0.2813
Cold exponent: minimum=1.170, formula=1.169
Many species, 2 Torr: share of fed Si; low-feed power
SiCl4: 3.886e-04; 2.995
SiHCl3: 6.164e-03; 1.996
SiCl3: 9.570e-06; 1.996
SiH2Cl2: 7.697e-03; 0.997
SiCl2: 8.703e-02; 0.998
SiH3Cl: 6.384e-03; -0.002
SiCl: 2.678e-04; -0.001
SiH4: 1.505e-03; -1.000
Low feed for powers = 0.05 Torr
Solid Si share at 2 Torr = 0.8906
Chlorine share in HCl = 0.9460
SiCl4, many/single species = 0.8020
Many-species SiCl4 exponent, 2 Torr = 2.792
Silane pressure at 2 Torr feed = 3.002e-03 Torr
K factor for 10 kJ/mol = 2.292
Rough diffusivity = 5.0 cm2/s
Channel height, length = 2.0, 30.0 cm
Gas speed = 30.0 cm/s; residence = 1.00 s
Transport slip: mode=3.7095e-02, grid=3.7096e-02
Time for slip to equal main u = 2.406 s
```
